Dear Anna,

A diode with donor density $N(x)=B/x$ has $C\propto 1/V_T$ if that law holds all the way to the contact plane $x=0$. This is the assumption I want to drop. A finite donor density must leave the law at some depth, and the change can reach the sensitivity even when the depletion edge is far beyond that depth.

**Where the assumption enters**

Take a Schottky contact on an n-type model semiconductor, with $x$ measured from the metal into the semiconductor. The premises are:

- the donors are fully ionised and the layer $0<x<W$ is empty of carriers;
- the material beyond $W$ is neutral, with zero field at $W$;
- the permittivity $\varepsilon$ is constant;
- $V_T=V_{bi}+V_R$, with $V_R$ the reverse bias and $V_{bi}$ held constant.

Capacitances are per unit area, and $q$ is the elementary charge.

Poisson's equation gives a field of magnitude $(q/\varepsilon)\int_x^W N(x')\,dx'$. Integrating it over the layer and exchanging the order of integration gives

$$V_T=\frac{q}{\varepsilon}\int_0^W xN(x)\,dx .$$

Hence $dV_T/dW=qWN(W)/\varepsilon$. The charge added at the edge is $dQ=qN(W)\,dW$, so $C=dQ/dV_T=\varepsilon/W$. The sensitivity is then

$$s\equiv-\frac{d\ln C}{d\ln V_T}=\frac{d\ln W}{d\ln V_T}=\frac{\int_0^W xN\,dx}{W^2N(W)} .$$

For $N=Bx^m$ with $m>-2$ the integral is $BW^{m+2}/(m+2)$, and therefore

$$W=\left[\frac{\varepsilon(m+2)V_T}{qB}\right]^{1/(m+2)},\qquad s=\frac{1}{m+2}.$$

With $m=-1$ this becomes $W=\varepsilon V_T/(qB)$, $C=qB/V_T$ and $s=1$.

The assumption sits in the lower limit of the integral. The numerator of $s$ collects the doping from the contact to the edge, while the denominator knows the doping at the edge alone. For $m=-1$ the voltage integral converges at $x=0$, but the total charge does not: $\int_\ell^W dx/x=\ln(W/\ell)$ grows without bound as $\ell\to0$. The finite voltage hides an infinite charge.

**Dropping it**

Let $N=B/x$ hold for $x\ge a$, and let $N$ be any finite profile below $a$. For $W\ge a$,

$$\int_0^W xN\,dx=B(W-\delta),\qquad \delta=\int_0^a\left(1-\frac{xN(x)}{B}\right)dx .$$

Everything that happens near the contact enters through the one length $\delta$. With the voltage $V_1=qB\delta/\varepsilon$ we get

$$W=\frac{\varepsilon V_T}{qB}+\delta,\qquad C=\frac{qB}{V_T+V_1},$$

$$s=1-\frac{\delta}{W}=\frac{V_T}{V_T+V_1}.$$

Expanding for $|V_1|\ll V_T$ gives the first correction:

$$s= 1-\frac{V_1}{V_T}+O\!\left(\frac{V_1^2}{V_T^2}\right).$$

A shortage of donors relative to $B/x$ makes $\delta$ positive and lowers $s$. The simplest case is a flat cap, $N=B/a$ for $x<a$, which joins the law continuously. It gives $\delta=a/2$, so

$$s=1-\frac{a}{2W},\qquad V_1=\frac{qBa}{2\varepsilon}.$$

At $W=a$ this returns $s=1/2$, the value for uniform doping, as it must: the depleted layer is then all cap.

**How large it is**

For a model diode I assume a relative permittivity of 12, $B$ = 6 × 10¹¹ cm⁻², a cap of thickness $a$ = 50 nm and $V_{bi}$ = 0.7 V. The density in the cap is 1.20 × 10¹⁷ cm⁻³, and the offset voltage is $V_1$ = 0.226 V.

| $V_R$ (V) | $V_T$ (V) | $W$ (nm) | $s$, capped profile | $1-V_1/V_T$ |
|---|---|---|---|---|
| 0 | 0.7 | 102 | 0.756 | 0.677 |
| 2 | 2.70 | 323 | 0.923 | 0.916 |
| 10 | 10.7 | 1210 | 0.979 | 0.979 |

At zero bias the sensitivity is 24.4 % below the ideal value of 1; at the largest bias in the table the shortfall is 2.07 %. The first-order column exaggerates the loss, because $V_1/V_T$ exceeds the full shortfall $V_1/(V_T+V_1)$ when $V_1>0$.

The capacitance itself is reduced by the same factor, since $C=(qB/V_T)\,s$. The loss is therefore greatest at low bias, and the tuning range shrinks. Between zero bias and 10 V the ratio of largest to smallest capacitance is 15.3 for the ideal law and 11.8 for the capped profile.

**What your plots can and cannot tell you**

Suppose you plot $1/C$ against $V_R$. The capped diode gives

$$\frac1C=\frac{V_R+V_{bi}+V_1}{qB},$$

a straight line with the ideal slope. A straight plot is thus no evidence that the law reaches the contact. The line meets the voltage axis at $V_R=-(V_{bi}+V_1)$, which is −0.926 V in the model. If you read this intercept as $-V_{bi}$, you absorb $V_1$ into the built-in voltage, and the sensitivity you then compute comes out as 1.

Capacitance profiling does not reveal the cap either. Differentiating $C=\varepsilon/W$ and using $dV_T/dW$ from above gives

$$N(W)=\frac{C^3}{q\varepsilon\,|dC/dV_R|}.$$

Inserting the capped $C(V_R)$ returns $B/W$, with no trace of $V_1$. In the model the edge already lies beyond $a$ at zero bias, and reverse bias moves it deeper. What does reveal $\delta$ is a value of $V_{bi}$ obtained independently of this plot: subtract it from the magnitude of the intercept, and the remainder is $V_1=qB\delta/\varepsilon$.

**The steeper profile**

The same flat cap, $N=Ba^m$ for $x<a$, can be put on any power law with $m>-2$. The general formula for $s$ then gives

$$s=\frac{1}{m+2}\left[1+\frac m2\left(\frac aW\right)^{m+2}\right].$$

For $m=-3/2$ the ideal value is $s=2$. With a fixed inductance $L$ the resonance frequency $f=1/(2\pi\sqrt{LC})$ obeys $d\ln f/d\ln V_T=s/2$, so the ideal law makes $f$ linear in $V_T$. The cap reduces $s$ by the fraction $\tfrac34(a/W)^{1/2}$, against $\tfrac12(a/W)$ for $m=-1$. Since $a/W\le1$, the steeper profile loses the larger fraction at equal $a/W$. At the zero-bias ratio of the model, $a/W$ = 0.488, the local exponent $s/2$ is 0.476 instead of 1.

For your $m=-1$ diode the corresponding statement is $f\propto\sqrt{V_T+V_1}$: the square-root tuning curve keeps its shape and shifts along the voltage axis by $V_1$.

Yours,
Martin